\section*{Anderson's negative-$U$ model and valence-alternation defects}

\subsection*{Model and conventions}

A defect has one orbital, which holds $n=n_\uparrow+n_\downarrow=0,1,2$ electrons, and one classical lattice coordinate $x$. Its energy is
\begin{equation}
H(n,x)=e_0 n+U n_\uparrow n_\downarrow-\lambda x n+\tfrac12 c x^2 ,
\label{model}
\end{equation}
with $U$, $\lambda$ and $c$ positive. The kinetic energy of the lattice does not depend on $n$ and is left out. The defect is neutral at $n=1$, so its charge in units of the elementary charge is $q=1-n$, and the three states are called $D^+$, $D^0$ and $D^-$ for $n=0,1,2$. Defects do not interact with one another, and no magnetic field acts.

At electron chemical potential $\mu$ the stable charge state is the one with the lowest $\Omega_n=E_n-n\mu$, where $E_n$ is the minimum of $H(n,x)$ over $x$. A charge transition level $\epsilon(q/q')$ is the value of $\mu$ at which the states $q$ and $q'$ have equal $\Omega$. The energies $e_0$ and $\mu$ are counted from the valence-band edge.

\subsection*{Problem 1: relaxed energies}

Find the relaxed coordinate $x_n$ and the relaxed energy $E_n$.

\textbf{Solution.} The product $n_\uparrow n_\downarrow$ equals 1 for $n=2$ and 0 otherwise, so it is $\delta_{n,2}$. Completing the square in \eqref{model} gives
\begin{equation}
H(n,x)=n e_0+U\delta_{n,2}-E_R n^2+\frac c2\left(x-\frac{\lambda n}{c}\right)^2,
\qquad E_R=\frac{\lambda^2}{2c}.
\label{square}
\end{equation}
The last term vanishes at $x_n=\lambda n/c$. Hence
\begin{equation}
E_0=0,\qquad E_1=e_0-E_R,\qquad E_2=2e_0+U-4E_R .
\label{relaxed}
\end{equation}
The relaxation energy grows as $n^2$, so the second electron adds $3E_R$ to it, while the first adds $E_R$.

\subsection*{Problem 2: transition levels and their order}

Find the transition levels. Show that $D^0$ is not the stable state at any $\mu$ if $2E_R>U$.

\textbf{Solution.} Equating neighbouring $\Omega_n$ gives
\begin{equation}
\epsilon(+/0)=E_1-E_0=e_0-E_R,\qquad
\epsilon(0/-)=E_2-E_1=e_0+U-3E_R .
\label{levels}
\end{equation}
Their separation is the effective correlation energy
\begin{equation}
U_{\rm eff}=\epsilon(0/-)-\epsilon(+/0)=E_2+E_0-2E_1=U-2E_R .
\label{ueff}
\end{equation}
It is also the energy of the reaction $2D^0\to D^++D^-$ between distant defects. For $2E_R>U$ it is negative: the levels are inverted and the reaction releases energy.

The terms in $\mu$ cancel in the combination
\begin{equation}
\Omega_1-\tfrac12(\Omega_0+\Omega_2)=-\tfrac12U_{\rm eff}.
\end{equation}
For $U_{\rm eff}<0$ the right side is positive. Then $\Omega_1$ lies above the mean of $\Omega_0$ and $\Omega_2$, and therefore above the lower of the two, whatever $\mu$ is. The stable state changes directly from $D^+$ to $D^-$ at
\begin{equation}
\mu^*=\epsilon(+/-)=\tfrac12E_2=e_0+\tfrac12U-2E_R ,
\label{mustar}
\end{equation}
which is the midpoint of the two levels in \eqref{levels}.

\subsection*{Problem 3: vertical levels}

Find the levels for adding the first and the second electron at fixed $x$. Then compare the vertical and the relaxed energy for moving one electron from a $D^-$ to a distant $D^+$.

\textbf{Solution.} At fixed $x$ the elastic term cancels, and
\begin{equation}
v_1(x)=H(1,x)-H(0,x)=e_0-\lambda x,\qquad
v_2(x)=H(2,x)-H(1,x)=e_0+U-\lambda x .
\label{vertical}
\end{equation}
Thus $v_2(x)-v_1(x)=U>0$ at every $x$. The repulsion between the electrons has not changed sign; the inversion in Problem 2 comes from comparing states with different $x_n$.

In the vertical transfer the electron leaves $D^-$ at $x_2=2\lambda/c$ and enters $D^+$ at $x_0=0$. This costs
\begin{equation}
W_{\rm v}=v_1(x_0)-v_2(x_2)=\lambda x_2-U=4E_R-U .
\label{wv}
\end{equation}
If both defects relax, the cost is
\begin{equation}
W_{\rm r}=2E_1-E_0-E_2=2E_R-U=-U_{\rm eff}.
\label{wr}
\end{equation}
The difference is $2E_R$, since each of the two new $D^0$ moves by $\lambda/c$ to $x_1$ and releases $c(\lambda/c)^2/2=E_R$.

\subsection*{Problem 4: occupation and chemical potential}

The defects are in equilibrium at temperature $T$ and hold on average $1+\delta$ electrons each, with $|\delta|<1$. Find the fraction $p_1$ of $D^0$ and the chemical potential.

\textbf{Solution.} By \eqref{square}, the integral of the Boltzmann factor over $x$ gives the same factor $\sqrt{2\pi k_BT/c}$ for each $n$, and it cancels from all probabilities. The spin degeneracies are 1, 2, 1. With
\begin{equation}
y=\frac{\mu-\mu^*}{k_BT},\qquad a=\exp\left(\frac{U_{\rm eff}}{2k_BT}\right),
\end{equation}
and $E_1=\mu^*-U_{\rm eff}/2$, the weights of $n=0,1,2$ are proportional to $e^{-y}$, $2a$ and $e^{y}$. Therefore
\begin{equation}
p_1=\frac{a}{\cosh y+a},\qquad
\delta=\langle n\rangle-1=\frac{\sinh y}{\cosh y+a}.
\label{occupation}
\end{equation}
The second relation reads $\sinh y-\delta\cosh y=\delta a$. Dividing by $\sqrt{1-\delta^2}$ turns its left side into $\sinh(y-\operatorname{artanh}\delta)$, so
\begin{equation}
\mu-\mu^*=k_BT\left[\operatorname{artanh}\delta+
\operatorname{arsinh}\frac{\delta a}{\sqrt{1-\delta^2}}\right].
\label{shift}
\end{equation}
For $U_{\rm eff}<0$, $a\to0$ as $T\to0$, and $\mu\to\mu^*$ for every $|\delta|<1$: the defects pin the chemical potential. For $U_{\rm eff}>0$ and $0<\delta<1$, $a$ diverges and $\mu-\mu^*\to U_{\rm eff}/2$, so $\mu$ goes to $\epsilon(0/-)$.

If $x$ is held at $x_1$ for all defects, the levels \eqref{vertical} take the place of the relaxed ones. Their midpoint is $e_0+U/2-\lambda x_1=\mu^*$, because $\lambda x_1=2E_R$. Equations \eqref{occupation} and \eqref{shift} then hold with $U$ in place of $U_{\rm eff}$.

\subsection*{Problem 5: valence-alternation defects in amorphous selenium}

Treat a model film of amorphous selenium whose defects are chain ends. The coordinate $x$ measures how far a chain end has moved away from a neighbouring chain. In the valence-alternation picture taken here as a premise, $D^+$ at $x_0=0$ is bonded to that chain and threefold coordinated, while $D^-$ at $x_2$ is detached and singly coordinated. All defects share the assumed parameters $e_0=$ 1.5 eV, $U=$ 0.6 eV, $\lambda=$ 1.5 eV/\AA{} and $c=$ 2.5 eV/\AA$^2$. The temperature is 300 K.

(a) Find $U_{\rm eff}$ and all levels. (b) Find the two transfer energies. (c) Find the fraction of $D^0$ in the film with $\delta=0$. (d) The defects take up $\delta=$ 0.2 extra electrons each. Find the shift of $\mu$ with the lattice relaxed and with $x$ held at $x_1$.

\textbf{Solution.} (a) The relaxation energy is $E_R=$ 0.450 eV, and the coordinates are $x_1=$ 0.600 \AA{} and $x_2=$ 1.20 \AA. Equation \eqref{ueff} gives $U_{\rm eff}=$ −0.300 eV, so the model defect has negative effective $U$. The levels above the valence-band edge are:

\begin{center}
\begin{tabular}{lc}
Level & Energy (eV)\\ \hline
$v_1(x_0)$, vertical addition to $D^+$ & 1.50\\
$\epsilon(+/0)$ & 1.05\\
$\epsilon(+/-)=\mu^*$ & 0.900\\
$\epsilon(0/-)$ & 0.750\\
$v_2(x_2)$, vertical removal from $D^-$ & 0.300
\end{tabular}
\end{center}

The level $\epsilon(0/-)$ lies below $\epsilon(+/0)$. For $\mu$ below $\mu^*$ the chain ends are stable as threefold coordinated $D^+$, and above it as singly coordinated $D^-$.

(b) Equations \eqref{wv} and \eqref{wr} give $W_{\rm v}=$ 1.20 eV and $W_{\rm r}=$ 0.300 eV. Turning a distant pair $D^+$, $D^-$ into two $D^0$ thus costs more at fixed coordinates than with relaxation.

(c) For $\delta=0$, \eqref{shift} gives $y=0$, and
\begin{equation}
p_1=\frac{a}{1+a}=\frac{1}{1+\exp\left(-U_{\rm eff}/2k_BT\right)} .
\end{equation}
Its value is 0.301\,\%. The state $n=1$ is the one with an unpaired spin, so this is also the fraction of chain ends that carry one. The others are divided equally between $D^+$ and $D^-$.

(d) With the lattice relaxed, \eqref{shift} gives a shift of 5.26 meV. With $x$ held at $x_1$, the same equation with $U$ in place of $U_{\rm eff}$ gives 282 meV, which is larger by a factor of 54. In the relaxed film the added electrons are taken up in pairs by turning $D^+$ into $D^-$ near the single level $\mu^*$. With $x$ held fixed, the second electron on a defect has to pay the full repulsion $U$.